# Choosing the series switch for the Hikami-Larkin-Nagaoka function near zero field: verification in Python

```python
"""Stable evaluation of the Hikami-Larkin-Nagaoka (HLN) function.

Result under test: with x = |B|/B_phi and z = 1/x,
    f = digamma(1/2 + z) - ln z  ~  sum_k c_k x^(2k),   c_1 = 1/24,
    c_k = (1 - 2^(1-2k)) Bernoulli_2k / (2k),
with a remainder of the sign of, and smaller than, the first omitted term.
The sheet conductance change is G0 f, G0 = e^2/(2 pi^2 hbar), and
B_phi = hbar/(4 e L_phi^2), L_phi being the phase coherence length.
The series serves for z >= 7, the direct difference for z < 7.
"""
import math
from fractions import Fraction
import numpy as np
from mpmath import mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import digamma

mp.dps = 60
EPS = np.finfo(float).eps
EPS_SINGLE = float(np.finfo(np.float32).eps)
TERMS = 10
Z_SWITCH = 7.0


def exact_coefficient(k):
    numerator, denominator = mp.bernfrac(2 * k)
    bernoulli = Fraction(int(numerator), int(denominator))
    return bernoulli * (1 - Fraction(2, 4**k)) / (2 * k)


EXACT = [exact_coefficient(k) for k in range(1, 17)]
COEFFS = [float(c) for c in EXACT[:TERMS]]


def series_f(x):
    y = x * x
    total = 0.0
    for c in reversed(COEFFS):
        total = total * y + c
    return total * y


def direct_f(z):
    return float(digamma(0.5 + z) - math.log(z))


def stable_f(x):
    x = abs(float(x))
    return series_f(x) if x * Z_SWITCH <= 1.0 else direct_f(1.0 / x)


def reference_f(z):
    """High-precision value, z a float or mpf taken as exact."""
    z = mp.mpf(z)
    return mp.digamma(mp.mpf(1) / 2 + z) - mp.log(z)


# ---------- example: amorphous indium zinc oxide film, rough values ----------
e, hbar, k_B = const.e, const.hbar, const.k
thickness = 10e-9
density = 3e26
mobility = 40e-4
mass_ratio = 0.35
temperature = 4.0
L_phi = 100e-9
L_triplet = 500e-9
G0 = e**2 / (2 * math.pi**2 * hbar)
B_phi = hbar / (4 * e * L_phi**2)

# ---------- Cooperon levels by diagonalization (lengths in nm) ----------
B_test = 0.010
stiffness = 2 * e * B_test / hbar * 1e-18
half_width = 8 / math.sqrt(stiffness)
y_grid = np.linspace(-half_width, half_width, 2001)
step = y_grid[1] - y_grid[0]
levels = eigh_tridiagonal(2 / step**2 + (stiffness * y_grid)**2,
                          -np.ones(2000) / step**2, eigvals_only=True,
                          select='i', select_range=(0, 4))
expected = 4 * e * B_test / hbar * 1e-18 * (np.arange(5) + 0.5)
assert np.allclose(levels, expected, rtol=1e-4)  # finite-difference error

# ---------- conductance change from level sum and zero-field integral --------
cooperon_prefactor = 2 * e**2 / (math.pi * hbar)
for n_levels in (40, 200000):
    spacing = 4 * e * B_test / hbar
    q_max = math.sqrt(spacing * n_levels)
    zero_field = quad(lambda w: 1 / (1 + math.exp(-2 * w)) / (2 * math.pi),
                      -20, math.log(q_max * L_phi),
                      epsabs=1e-13, epsrel=1e-13, limit=200)[0]
    q_squared = spacing * (np.arange(n_levels) + 0.5)
    in_field = e * B_test / (math.pi * hbar) * math.fsum(
        1 / (q_squared + L_phi**-2))
    change = cooperon_prefactor * (zero_field - in_field)
    z_test = B_phi / B_test
    formula = G0 * (stable_f(1 / z_test) - stable_f(1 / (z_test + n_levels)))
    assert abs(change / formula - 1) < 1e-7  # difference of two large sums

# ---------- integral representations, kernel and moments ----------
with mp.workdps(30):
    cuts = [0, 1, 2, 4, 8, 16, 30]
    for z in (1, 7, 50):
        truth = reference_f(z)
        laplace = mp.quad(lambda t: (1 / t - 1 / (2 * mp.sinh(t / 2)))
                          * mp.exp(-z * t), [0, 1, 5, 20, 100])
        fermi = mp.quad(lambda s: 2 * s / ((s * s + z * z)
                        * (mp.exp(2 * mp.pi * s) + 1)), cuts)
        assert abs(laplace / truth - 1) < 1e-12
        assert abs(fermi / truth - 1) < 1e-12
    for t in (0.5, 3):
        kernel = mp.quad(lambda s: 2 * mp.sin(t * s)
                         / (mp.exp(2 * mp.pi * s) + 1), cuts)
        assert abs(kernel - (1 / mp.mpf(t) - 1 / (2 * mp.sinh(t / 2)))) < 1e-12
    for k in range(1, TERMS + 2):
        moment = mp.quad(lambda s: 2 * s**(2 * k - 1)
                         / (mp.exp(2 * mp.pi * s) + 1), cuts)
        c = EXACT[k - 1]
        value = mp.mpf(c.numerator) / c.denominator
        assert abs((-1)**(k - 1) * moment / value - 1) < 1e-12

# ---------- remainder lies between zero and the first omitted term ----------
for z in (0.5, 2.0, 7.0, 40.0):
    partial = mp.mpf(0)
    for k in range(1, 15):
        c, following = EXACT[k - 1], EXACT[k]
        partial += mp.mpf(c.numerator) / c.denominator / mp.mpf(z)**(2 * k)
        omitted = (mp.mpf(following.numerator) / following.denominator
                   / mp.mpf(z)**(2 * k + 2))
        assert 0 < (reference_f(z) - partial) / omitted < 1

# ---------- quadratic coefficient from the digamma function itself ----------
quadratic = reference_f(mp.mpf(10)**10) * mp.mpf(10)**20
assert abs(quadratic - mp.mpf(1) / 24) < 1e-19

# ---------- sampled accuracy of both branches over fifteen decades ----------
# Few grid points lie just below the switch, where the direct branch is worst,
# so the sampled maximum is not a bound on its error.
worst_series = worst_direct = 0.0
for x in 10.0**np.linspace(-12, 3, 601):
    x = float(x)
    error = float(abs(stable_f(x) / reference_f(1 / mp.mpf(x)) - 1))
    if x * Z_SWITCH <= 1.0:
        worst_series = max(worst_series, error)
    else:
        worst_direct = max(worst_direct, error)
truncation = (abs(float(EXACT[TERMS])) / Z_SWITCH**(2 * TERMS + 2)
              / float(reference_f(Z_SWITCH)))
rounding = EPS * math.log(Z_SWITCH) / float(reference_f(Z_SWITCH))
assert worst_series < truncation + 4 * EPS
assert worst_direct < 3e-12  # a few units of rounding divided by f near z = 7
jump = abs(series_f(1 / Z_SWITCH) / direct_f(Z_SWITCH) - 1)
assert jump < 3e-12
assert stable_f(0.0) == 0.0

# ---------- rounding law of the direct difference ----------
law_ratio = max(float(abs(direct_f(float(z)) - reference_f(float(z))))
                / (EPS * math.log(z)) for z in 10.0**np.linspace(1, 8, 701))
assert 0.1 < law_ratio < 4


def loss_field(eps):
    """Field at which 24 eps z^2 ln z reaches one per cent."""
    log_z = brentq(lambda w: math.log(24 * eps * w) + 2 * w - math.log(0.01),
                   0.5, 30)
    return B_phi / math.exp(log_z)


def single_precision_error(B):
    # A single rounding sample: nearby fields give errors of either sign,
    # up to about 35 per cent near 0.1 mT.
    z = np.float32(B_phi / B)
    value = np.float32(digamma(np.float32(0.5) + z)) - np.log(z)
    return float(value) / stable_f(B / B_phi) - 1


# ---------- parabola range and recovered coherence length ----------
x_percent = brentq(lambda x: x * x / 24 / stable_f(x) - 1.01, 0.01, 1)
curvature = G0 / (24 * B_phi**2)  # B^2 coefficient, half the second derivative
for x in (0.01, 0.1, 0.5, 2.0):
    assert 0 < x * x / 24 - stable_f(x) < 7 / 960 * x**4
B_low = 1e-3
dsigma_low = G0 * stable_f(B_low / B_phi)
L_recovered = ((hbar / (4 * e))**2 * 24 * dsigma_low / (G0 * B_low**2))**0.25
assert abs(L_recovered / L_phi - 1) < 1e-3

# ---------- neglected effects ----------
# The elastic entry is only the sharp-cutoff term. Departures from diffusion
# are much larger, about one to two per cent of G0 f in this film.
# The transverse entry is a rough scale from the diffusive formula.
# The zero-field correction is an estimate: its size depends on the
# choice of short-distance cutoff.
k_F = (3 * math.pi**2 * density)**(1 / 3)
mean_free_path = hbar * k_F * mobility / e
fermi_energy = (hbar * k_F)**2 / (2 * mass_ratio * const.m_e)
sigma_sheet = density * e * mobility * thickness
B_elastic = 3 * hbar / (4 * e * mean_free_path**2)
B_triplet = hbar / (4 * e * L_triplet**2)
zero_field_share = G0 * math.log(1 + B_elastic / B_phi) / sigma_sheet
bohr_magneton = const.physical_constants['Bohr magneton'][0]


def spin_f(x, ratio):
    return 1.5 * stable_f(x / (1 + ratio)) - 0.5 * stable_f(x)


reversal = brentq(lambda r: spin_f(1e-5, r) * 1e10, 0.1, 3)
assert abs(reversal - (math.sqrt(3) - 1)) < 1e-7


def neglected(B):
    x = B / B_phi
    f = stable_f(x)
    modes = sum(stable_f(B / (B_phi + hbar / (4 * e)
                * (math.pi * m / thickness)**2)) for m in range(1, 51))
    return {
        'spin relaxation': spin_f(x, B_triplet / B_phi) / f - 1,
        'elastic cutoff': -stable_f(B / (B_elastic + B_phi)) / f,
        'transverse modes': modes / f,
        'Drude term': -sigma_sheet * (mobility * B)**2 / (G0 * f),
        'Zeeman scale': (2 * bohr_magneton * B / (k_B * temperature))**2 / f}


L_room = L_phi * math.sqrt(temperature / 300)

# ---------- printed numbers ----------
print(f"film: thickness {thickness*1e9:.0f} nm, n {density*1e-6:.1e} cm^-3, "
      f"mobility {mobility*1e4:.0f} cm2/Vs")
print(f"mass ratio {mass_ratio}, T {temperature:.0f} K, "
      f"L_phi {L_phi*1e9:.0f} nm, triplet length {L_triplet*1e9:.0f} nm")
print(f"G0 = {G0*1e6:.4f} uS, B_phi = {B_phi*1e3:.3f} mT")
print("c1..c5 =", ", ".join(str(c) for c in EXACT[:5]))
print(f"z^2 f at z = 1e10: {float(quadratic):.12f}; 1/24 = {1/24:.12f}")
print(f"switch z = {Z_SWITCH:.0f}, terms = {TERMS}, "
      f"switch field = {B_phi/Z_SWITCH*1e3:.3f} mT")
print(f"at switch: truncation bound {truncation:.1e}, "
      f"rounding estimate {rounding:.1e} (relative)")
print(f"worst relative error on this sparse grid: series {worst_series:.1e}, "
      f"direct {worst_direct:.1e}; jump {jump:.1e}")
print(f"largest sampled direct error / (eps ln z) = {law_ratio:.2f}, eps = {EPS:.2e}")
for z in (1e2, 1e4, 1e6, 1e8):
    print(f"z = {z:.0e}: direct f {direct_f(z):.6e}, "
          f"stable f {stable_f(1/z):.6e}")
print(f"1% loss field: double {loss_field(EPS)*1e9:.1f} nT, "
      f"single {loss_field(EPS_SINGLE)*1e3:.2f} mT")
for B in (1e-4, 1e-3):
    print(f"single-precision direct error at {B*1e3:.1f} mT: "
          f"{100*single_precision_error(B):.2f} %")
for B in (0.0, 1e-6, 1e-4, 1e-3, 1e-2, 1e-1):
    x = B / B_phi
    print(f"B = {B*1e3:g} mT: x {x:.4e}, f {stable_f(x):.5e}, "
          f"change {G0*stable_f(x)*1e9:.5g} nS")
print(f"quadratic coefficient G0/(24 B_phi^2) = {curvature*1e3:.4f} nS/mT^2")
print(f"parabola 1% too high at x = {x_percent:.4f}, "
      f"B = {x_percent*B_phi*1e3:.3f} mT")
print(f"L_phi from parabola at 1 mT = {L_recovered*1e9:.3f} nm")
print(f"k_F l = {k_F*mean_free_path:.1f}, l = {mean_free_path*1e9:.2f} nm, "
      f"B_elastic = {B_elastic:.1f} T")
print(f"E_F = {fermi_energy/e:.3f} eV, kT = {k_B*temperature/e*1e3:.3f} meV")
print(f"sheet conductance = {sigma_sheet*1e3:.3f} mS, "
      f"zero-field correction = {100*zero_field_share:.2f} %")
for B in (1e-3, 1e-1):
    print(f"neglected terms (elastic: sharp cutoff only) at {B*1e3:.0f} mT, relative to G0 f:")
    for name, share in neglected(B).items():
        print(f"  {name}: {100*share:.2g} %")
print(f"low-field sign reverses at B_t/B_phi = {reversal:.4f}, "
      f"triplet length {L_phi/math.sqrt(reversal)*1e9:.1f} nm")
print(f"300 K scaling estimate: L_phi = {L_room*1e9:.1f} nm, "
      f"B_phi = {hbar/(4*e*L_room**2):.2f} T")
print("done: every assertion held")
```

Output:

```
film: thickness 10 nm, n 3.0e+20 cm^-3, mobility 40 cm2/Vs
mass ratio 0.35, T 4 K, L_phi 100 nm, triplet length 500 nm
G0 = 12.3315 uS, B_phi = 16.455 mT
c1..c5 = 1/24, -7/960, 31/8064, -127/30720, 511/67584
z^2 f at z = 1e10: 0.041666666667; 1/24 = 0.041666666667
switch z = 7, terms = 10, switch field = 2.351 mT
at switch: truncation bound 8.5e-14, rounding estimate 5.1e-13 (relative)
worst relative error on this sparse grid: series 5.4e-14, direct 1.9e-13; jump 2.8e-14
largest sampled direct error / (eps ln z) = 1.37, eps = 2.22e-16
z = 1e+02: direct f 4.166594e-06, stable f 4.166594e-06
z = 1e+04: direct f 4.166658e-10, stable f 4.166667e-10
z = 1e+06: direct f 4.263256e-14, stable f 4.166667e-14
z = 1e+08: direct f -3.552714e-15, stable f 4.166667e-18
1% loss field: double 43.1 nT, single 0.52 mT
single-precision direct error at 0.1 mT: -7.04 %
single-precision direct error at 1.0 mT: 0.00 %
B = 0 mT: x 0.0000e+00, f 0.00000e+00, change 0 nS
B = 0.001 mT: x 6.0771e-05, f 1.53878e-10, change 1.8975e-06 nS
B = 0.1 mT: x 6.0771e-03, f 1.53877e-06, change 0.018975 nS
B = 1 mT: x 6.0771e-02, f 1.53779e-04, change 1.8963 nS
B = 10 mT: x 6.0771e-01, f 1.45379e-02, change 179.27 nS
B = 100 mT: x 6.0771e+00, f 4.79796e-01, change 5916.6 nS
quadratic coefficient G0/(24 B_phi^2) = 1.8975 nS/mT^2
parabola 1% too high at x = 0.2414, B = 3.972 mT
L_phi from parabola at 1 mT = 99.984 nm
k_F l = 11.3, l = 5.45 nm, B_elastic = 16.6 T
E_F = 0.467 eV, kT = 0.345 meV
sheet conductance = 1.923 mS, zero-field correction = 4.44 %
neglected terms (elastic: sharp cutoff only) at 1 mT, relative to G0 f:
  spin relaxation: -11 %
  elastic cutoff: -9.8e-05 %
  transverse modes: 0.00011 %
  Drude term: -0.0016 %
  Zeeman scale: 0.073 %
neglected terms (elastic: sharp cutoff only) at 100 mT, relative to G0 f:
  spin relaxation: -6 %
  elastic cutoff: -0.00031 %
  transverse modes: 0.00036 %
  Drude term: -0.0052 %
  Zeeman scale: 0.24 %
low-field sign reverses at B_t/B_phi = 0.7321, triplet length 116.9 nm
300 K scaling estimate: L_phi = 11.5 nm, B_phi = 1.23 T
done: every assertion held
```
